# Oxidation rate, oxygen pressure and the activation volume: a numerical check

```python
# Result under test: for oxidation in pure oxygen at pressure P,
#   -kT dlnR/dP = v_s + w_D*V_D + w_r*V_r - v_gas,
# so the raw pressure slope of the log rate R is not an activation volume.
# v_s: partial volume of dissolved O2; V_D, V_r: activation volumes of
# diffusion and interface reaction; w_D, w_r: their resistance shares;
# v_gas: volume per gas molecule. Units: nm^3, MPa, K; 1 MPa nm^3 = 1e-21 J.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

T = 1273.0
KB = const.k / 1e-21
kT = KB * T
P0, P1 = 0.1, 50.0
to_molar = const.N_A * 1e-21          # nm^3 per molecule -> cm^3/mol

# Rough critical constants of oxygen fix the van der Waals parameters.
Tc, Pc = 155.0, 5.0
b = KB * Tc / (8 * Pc)
a = 27 * (KB * Tc)**2 / (64 * Pc)

# Rough Deal-Grove parameters at P0, and chosen solid volumes.
A, B, thickness = 160.0, 1.0e4, 500.0
volumes = (0.010, 0.020, 0.010)       # v_s, V_D, V_r
w_r = A / (A + 2 * thickness)
w_D = 1 - w_r
R0 = B / (A + 2 * thickness)


def density(P):
    return brentq(lambda n: n*kT/(1-n*b) - a*n*n - P,
                  1e-10, 0.999/b, xtol=1e-16, rtol=1e-14)


def fugacity(P, y=1.0):
    """Closed formula; y is the oxygen fraction, all molecules share a, b."""
    n = density(P)
    return y*n*kT/(1-n*b) * np.exp(n*b/(1-n*b) - 2*a*n/kT)


def helmholtz(N1, N2, V):
    N = N1 + N2
    free = V - N*b
    total = -a*N*N/V
    for Ni in (N1, N2):
        if Ni > 0:
            total += Ni*kT*(np.log(Ni/free) - 1)
    return total


def chemical_potential(P, y=1.0):
    """Numerical derivative of the Helmholtz energy by oxygen number."""
    V = 1/density(P)
    h = 1e-4*y
    N2 = max(0.0, 1-y)
    return (helmholtz(y+h, N2, V) - helmholtz(y-h, N2, V))/(2*h)


def chain(P, vols, sites=40):
    """Hopping matrix and rates from site and barrier-top free energies."""
    vs, vd, vr = vols
    p = P - P0
    site = 20*kT + p*vs
    hop_top = 20*kT + p*(vs + vd)
    k_ref = w_D/(w_r*sites)
    react_top = 20*kT - kT*np.log(k_ref) + p*(vs + vr)
    hop = np.exp(-(hop_top-site)/kT)
    react = np.exp(-(react_top-site)/kT)
    M = (np.diag(np.full(sites, 2*hop))
         - np.diag(np.full(sites-1, hop), 1)
         - np.diag(np.full(sites-1, hop), -1))
    M[-1, -1] = hop + react
    return M, hop, react, site


def simulated_flux(P, y=1.0, vols=volumes):
    M, hop, react, site = chain(P, vols)
    mu = chemical_potential(P, y)
    weights = np.array([1.0, np.exp((mu-site)/kT)])   # empty, filled
    occupancy = weights[1]/weights.sum()
    source = np.zeros(len(M))
    source[0] = hop*occupancy
    return react*np.linalg.solve(M, source)[-1]


def formula_rate(P, y=1.0, vols=volumes):
    vs, vd, vr = vols
    p = (P-P0)/kT
    solubility = fugacity(P, y)/fugacity(P0)*np.exp(-p*vs)
    return R0*solubility/(w_r*np.exp(p*vr) + w_D*np.exp(p*vd))


def raw_volume(P, vols=volumes):
    d = 1e-3*P
    return -kT*np.log(simulated_flux(P+d, vols=vols)
                      / simulated_flux(P-d, vols=vols))/(2*d)


def chord_volume(log_ratio):
    return -kT*log_ratio/(P1-P0)


# Fugacity: integral of the equation of state against the closed formula.
log_phi = quad(lambda P: 1/(density(P)*kT) - 1/P, 1e-4, P1,
               epsabs=1e-10, limit=200)[0]
assert abs(log_phi - np.log(fugacity(P1)/P1)) < 1e-5
for P, y in ((0.1, 1.0), (10.0, 0.3), (50.0, 0.002)):
    f_num = kT*np.exp(chemical_potential(P, y)/kT)
    assert abs(f_num/fugacity(P, y) - 1) < 1e-6
virial_vdw = b - a/kT
assert abs(1/density(0.1) - kT/0.1 - virial_vdw) < 1e-4

# Hopping chain against the series-resistance rate law.
flux0 = simulated_flux(P0)
for P, y in ((1.0, 1.0), (10.0, 0.2), (50.0, 1.0), (50.0, 0.002)):
    ratio = simulated_flux(P, y)/flux0
    assert abs(ratio/(formula_rate(P, y)/R0) - 1) < 1e-6

# Local slope against the volume formula, with the shares at that pressure.
vs, vd, vr = volumes
pressures = (0.1, 1.0, 10.0, 50.0)
raw = []
for P in pressures:
    r = w_r*np.exp((P-P0)*vr/kT)
    d = w_D*np.exp((P-P0)*vd/kT)
    expected = vs + (d*vd + r*vr)/(r+d) - 1/density(P)
    raw.append(raw_volume(P))
    assert abs(raw[-1]-expected) < 1e-5*abs(expected) + 1e-6
raw_zero = raw_volume(P0, (0.0, 0.0, 0.0))
assert abs(raw_zero/raw[0] - 1) < 1e-3

V_true = vs + w_D*vd + w_r*vr
log_rate = np.log(simulated_flux(P1)/flux0)
log_f = np.log(fugacity(P1)/fugacity(P0))
V_raw = chord_volume(log_rate)
V_over_P = chord_volume(log_rate - np.log(P1/P0))
V_over_f = chord_volume(log_rate - log_f)
# The chord averages slowly varying resistance shares, hence 1e-4 nm^3.
assert abs(V_over_f-V_true) < 1e-4
assert abs(V_over_P-V_true) > 0.5*V_true

# Inert-gas pressurization at fixed oxygen fugacity or partial pressure.
y_f = fugacity(P0)/fugacity(P1)
y_p = P0/P1
V_fixed_f = chord_volume(np.log(simulated_flux(P1, y_f)/flux0))
V_fixed_p = chord_volume(np.log(simulated_flux(P1, y_p)/flux0))
assert abs(V_fixed_f-V_true) < 1e-4
assert abs(V_fixed_p-(V_true-kT*log_phi/(P1-P0))) < 2e-4

# Same barrier-top volumes, different dissolved volume.
shift = 0.005
other = (vs+shift, vd-shift, vr-shift)
assert abs(simulated_flux(P1, vols=other)/simulated_flux(P1) - 1) < 1e-8


def relaxation_volume(vols):
    slow = [np.linalg.eigvalsh(chain(P, vols)[0])[0] for P in (P0, P1)]
    return chord_volume(np.log(slow[1]/slow[0]))


relax_1, relax_2 = relaxation_volume(volumes), relaxation_volume(other)
assert abs(relax_1-relax_2-shift) < 1e-6

# Interface reaction of non-unit order, normalized to the same rate at P0.
order = 0.75


def order_flux(P, f_ratio):
    p = (P-P0)/kT
    c = f_ratio*np.exp(-p*vs)
    diffusion = np.exp(-p*vd)/w_D
    reaction = np.exp(-p*vr)/w_r**order
    ci = brentq(lambda z: diffusion*(c-z)-reaction*z**order,
                0, c, xtol=1e-15, rtol=1e-13)
    return reaction*ci**order


V_order_pure = chord_volume(np.log(order_flux(P1, np.exp(log_f))) - log_f)
V_order_fixed = chord_volume(np.log(order_flux(P1, 1.0)))
order_formula = (vs+w_D*vd+w_r/order*vr)/(w_D+w_r/order)
local = -kT*np.log(order_flux(P0+0.05, 1)/order_flux(P0-0.05, 1))/0.1
assert abs(local-order_formula) < 1e-6
assert abs(V_order_pure-V_true) > V_true
assert abs(V_order_fixed-V_true) < 0.1*V_true

# Neglected gas physics: rough Lennard-Jones parameters for oxygen.
eps, sigma = 118.0, 0.35


def mayer(r):
    s = (sigma/r)**6
    return (np.exp(-4*eps/T*(s*s-s))-1)*r*r


virial_lj = -2*np.pi*(quad(mayer, 1e-3, sigma)[0]
                      + quad(mayer, sigma, 5.0)[0])

# Rough solubility at P0 and rough number of available sites, per cm^3.
solubility0, site_density = 5e16, 1e21
x0 = solubility0/site_density
x1 = x0*np.exp(log_f-(P1-P0)*vs/kT)
filled = x1/(1+x1)
V_saturation = chord_volume(np.log((1+x0)/(1+x1)))

# Existing elastic film clamped to a wafer; rough moduli in GPa.
K_ox, nu, K_si = 37.0, 0.17, 98.0
E_ox = 3*K_ox*(1-2*nu)
# Unknowns: in-plane stress and normal strain times E, for unit gas pressure.
stress, normal = np.linalg.solve([[1-nu, 0], [2*nu, 1]],
                                [-E_ox/(3*K_si)-nu, -1])
mean_fraction = (1-2*stress)/3
closed = ((1-2*nu)*K_ox/K_si+nu)/(1-nu)
assert abs(-stress-closed) < 1e-12

growth_stress = 300.0                  # rough in-plane magnitude, MPa
growth_effect = V_true*(2*growth_stress/3)/kT
energy = 1.2                          # rough activation energy, eV
pressure_effect = V_true*(P1-P0)/kT
temperature_error = pressure_effect*KB*1e-21*T*T/(energy*const.e)

print(f"Temperature: {T:.0f} K; kT: {kT:.3f} MPa nm^3")
print(f"Critical inputs: {Tc:.0f} K, {Pc:.1f} MPa")
print(f"van der Waals a: {a:.4f} MPa nm^6; b: {b:.5f} nm^3")
print(f"A: {A:.0f} nm; B at 0.1 MPa: {B:.0f} nm^2/h")
print(f"Oxide thickness: {thickness:.0f} nm")
print(f"Reaction share: {w_r:.4f}; diffusion share: {w_D:.4f}")
print(f"v_s, V_D, V_r: {vs:.3f}, {vd:.3f}, {vr:.3f} nm^3")
print(f"True combined volume: {V_true:.5f} nm^3"
      f" = {V_true*to_molar:.2f} cm^3/mol")
for P, V in zip(pressures, raw):
    print(f"P {P:.1f} MPa: rate {R0*simulated_flux(P)/flux0:.2f} nm/h,"
          f" gas volume {1/density(P):.4f}, raw volume {V:.4f} nm^3")
print(f"Raw volume at 0.1 MPa, solid volumes zero: {raw_zero:.4f} nm^3")
print(f"Fugacity at 50 MPa: {fugacity(P1):.3f} MPa;"
      f" coefficient {fugacity(P1)/P1:.5f}")
print("Log rate increase, 0.1 to 50 MPa (dimensionless):")
print(f"  total {log_rate:.5f}; pressure ratio {np.log(P1/P0):.5f}")
print(f"  gas nonideality {log_f-np.log(P1/P0):.5f}")
print(f"  dissolved volume {-(P1-P0)*vs/kT:.5f}")
print(f"  activation {log_rate-log_f+(P1-P0)*vs/kT:.5f}")
print("Volumes from the two endpoints, 0.1 and 50 MPa:")
print(f"  raw rate: {V_raw:.5f} nm^3 = {V_raw*to_molar:.1f} cm^3/mol")
print(f"  rate/pressure: {V_over_P:.5f} nm^3")
print(f"  rate/fugacity: {V_over_f:.5f} nm^3")
print(f"  inert gas, fixed O2 fugacity: {V_fixed_f:.5f} nm^3")
print(f"  inert gas, fixed O2 partial pressure: {V_fixed_p:.5f} nm^3")
print(f"O2 fraction at 50 MPa: fixed fugacity {y_f:.6f},"
      f" fixed partial pressure {y_p:.6f}")
print(f"Dissolved-volume shift with equal steady flux: {shift:.3f} nm^3")
print(f"Transient volumes before/after: {relax_1:.5f}, {relax_2:.5f} nm^3")
print(f"Interface order {order:.2f}:")
print(f"  pure O2, rate/fugacity: {V_order_pure:.5f} nm^3")
print(f"  fixed O2 fugacity: {V_order_fixed:.5f} nm^3")
print(f"Lennard-Jones inputs: {eps:.0f} K, {sigma:.2f} nm")
print(f"Second virial, van der Waals: {virial_vdw:.5f} nm^3")
print(f"Second virial, Lennard-Jones: {virial_lj:.5f} nm^3")
print(f"O2 solubility at 0.1 MPa: {solubility0:.1e} cm^-3;"
      f" sites: {site_density:.1e} cm^-3")
print(f"Filled fraction at 50 MPa: {filled:.4f};"
      f" volume error {V_saturation:.5f} nm^3")
print(f"Bulk moduli, oxide/silicon: {K_ox:.0f}/{K_si:.0f} GPa;"
      f" oxide Poisson ratio {nu:.2f}")
print(f"Clamped film mean pressure/gas pressure: {mean_fraction:.4f}")
print(f"Growth stress: {growth_stress:.0f} MPa;"
      f" possible log-rate effect {growth_effect:.4f}")
print(f"True-volume log-rate effect over range: {pressure_effect:.5f}")
print(f"Activation energy: {energy:.1f} eV;"
      f" equivalent temperature error {temperature_error:.2f} K")
print(f"Host compressibility volume kT/K: {kT/(K_ox*1000):.6f} nm^3")
print("all good")
```

Printed output:

```
Temperature: 1273 K; kT: 17.576 MPa nm^3
Critical inputs: 155 K, 5.0 MPa
van der Waals a: 0.3864 MPa nm^6; b: 0.05350 nm^3
A: 160 nm; B at 0.1 MPa: 10000 nm^2/h
Oxide thickness: 500 nm
Reaction share: 0.1379; diffusion share: 0.8621
v_s, V_D, V_r: 0.010, 0.020, 0.010 nm^3
True combined volume: 0.02862 nm^3 = 17.24 cm^3/mol
P 0.1 MPa: rate 8.62 nm/h, gas volume 175.7881, raw volume -175.7596 nm^3
P 1.0 MPa: rate 86.22 nm/h, gas volume 17.6073, raw volume -17.5787 nm^3
P 10.0 MPa: rate 863.73 nm/h, gas volume 1.7901, raw volume -1.7615 nm^3
P 50.0 MPa: rate 4376.63 nm/h, gas volume 0.3878, raw volume -0.3592 nm^3
Raw volume at 0.1 MPa, solid volumes zero: -175.7882 nm^3
Fugacity at 50 MPa: 55.079 MPa; coefficient 1.10158
Log rate increase, 0.1 to 50 MPa (dimensionless):
  total 6.22987; pressure ratio 6.21461
  gas nonideality 0.09657
  dissolved volume -0.02839
  activation -0.05291
Volumes from the two endpoints, 0.1 and 50 MPa:
  raw rate: -2.19427 nm^3 = -1321.4 cm^3/mol
  rate/pressure: -0.00538 nm^3
  rate/fugacity: 0.02864 nm^3
  inert gas, fixed O2 fugacity: 0.02864 nm^3
  inert gas, fixed O2 partial pressure: -0.00538 nm^3
O2 fraction at 50 MPa: fixed fugacity 0.001816, fixed partial pressure 0.002000
Dissolved-volume shift with equal steady flux: 0.005 nm^3
Transient volumes before/after: 0.01760, 0.01260 nm^3
Interface order 0.75:
  pure O2, rate/fugacity: 0.22829 nm^3
  fixed O2 fugacity: 0.02784 nm^3
Lennard-Jones inputs: 118 K, 0.35 nm
Second virial, van der Waals: 0.03151 nm^3
Second virial, Lennard-Jones: 0.04252 nm^3
O2 solubility at 0.1 MPa: 5.0e+16 cm^-3; sites: 1.0e+21 cm^-3
Filled fraction at 50 MPa: 0.0261; volume error 0.00929 nm^3
Bulk moduli, oxide/silicon: 37/98 GPa; oxide Poisson ratio 0.17
Clamped film mean pressure/gas pressure: 0.6700
Growth stress: 300 MPa; possible log-rate effect 0.3257
True-volume log-rate effect over range: 0.08126
Activation energy: 1.2 eV; equivalent temperature error 9.46 K
Host compressibility volume kT/K: 0.000475 nm^3
all good
```
